# Program-and-Verify of an Analogue Memory Cell: Attempts and Residual Error: a program that tests the result

```python
"""
Program-and-verify of an analogue memory cell.

Result under test: if independent Gaussian attempts (standard deviation sigma,
centred on the target) are repeated until one lies within a*sigma of the target,
then
    mean attempts   = 1/P,   P = erf(a/sqrt(2)),
    residual spread = sigma*sqrt(1 - 2*a*phi(a)/P),
with phi the standard normal density.  For a = 1/2: about 2.61 and 0.284*sigma.

Errors are in units of sigma unless a name ends in _uS (microsiemens).
q = 1 - P is the probability that one attempt fails.
The program also sizes effects outside the ideal model: a cap on attempts,
a displaced centre, noise in the check, variance fixed per cell, relaxation.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, trapezoid
from scipy.special import erf, ndtr

rng = np.random.default_rng(20240)


def phi(z):
    return np.exp(-0.5 * z * z) / np.sqrt(2 * np.pi)


def ideal(a):
    """Acceptance probability and residual spread from the derived formulas."""
    p = erf(a / np.sqrt(2))
    return p, np.sqrt(1 - 2 * a * phi(a) / p)


def displaced(a, d):
    """Acceptance probability and mean square error, centre displaced by d."""
    d = np.abs(d)
    lo, hi = -a - d, a - d
    p = ndtr(hi) - ndtr(lo)
    first = (phi(lo) - phi(hi)) / p
    second = 1 + (lo * phi(lo) - hi * phi(hi)) / p
    return p, d * d + 2 * d * first + second


def simulate(cells, a, fixed_fraction=0.0, cap=None):
    """Carry out the accept-or-repeat procedure; return counts and last values."""
    offset = np.sqrt(fixed_fraction) * rng.standard_normal(cells)
    scale = np.sqrt(1 - fixed_fraction)
    counts = np.zeros(cells, dtype=int)
    values = np.zeros(cells)
    active = np.arange(cells)
    attempt = 0
    while active.size and (cap is None or attempt < cap):
        attempt += 1
        draw = offset[active] + scale * rng.standard_normal(active.size)
        values[active] = draw
        counts[active] = attempt
        active = active[np.abs(draw) >= a]
    return counts, values


def rms(x):
    return np.sqrt(np.mean(x * x))


# Example parameters (rough values for a filamentary hafnium-oxide cell)
target_uS, sigma_uS, a = 50.0, 5.0, 0.5
rows, columns = 64, 64
K = rows * columns
offset_uS, noise_uS, relax_uS = 1.0, 0.5, 2.0
fixed = 0.1
activation_eV, T_cold, T_hot = 0.010, 300.0, 340.0

P, s = ideal(a)
q = 1 - P

# Formulas against quadrature and explicit sums, for several windows
for width in (0.25, 0.5, 1.0, 2.0):
    p_def = quad(phi, -width, width)[0]
    s_def = np.sqrt(quad(lambda z: z * z * phi(z), -width, width)[0] / p_def)
    n = np.arange(1, 1000)
    weights = p_def * (1 - p_def) ** (n - 1)
    mean_def = np.sum(n * weights)
    sd_def = np.sqrt(np.sum(n * n * weights) - mean_def ** 2)
    p_form, s_form = ideal(width)
    assert abs(p_form - p_def) < 1e-10
    assert abs(s_form - s_def) < 1e-10
    assert abs(1 / p_form - mean_def) < 1e-8
    assert abs(np.sqrt(1 - p_form) / p_form - sd_def) < 1e-7

# The claim as posed, rounded as posed
assert round(1 / P, 1) == 2.6 and round(s, 2) == 0.28

# Narrow-window law, including its first correction
small = 0.05
p_small = quad(phi, -small, small, epsabs=1e-15)[0]
m_small = quad(lambda z: z * z * phi(z), -small, small, epsabs=1e-17)[0]
correction = np.sqrt(m_small / p_small) / (small / np.sqrt(3)) - 1
assert abs(correction / small ** 2 + 1 / 15) < 1e-3
s_narrow = a / np.sqrt(3) * (1 - a * a / 15)
assert abs(s_narrow / s - 1) < 1e-3

# Direct simulation of many arrays
arrays = 500
counts, values = simulate(arrays * K, a)
assert abs(counts.mean() - 1 / P) < 0.01
assert abs(rms(values) - s) < 0.001
assert abs(values.mean()) < 0.0015
# The accepted value does not remember how many attempts it took
rms_first = rms(values[counts == 1])
rms_late = rms(values[counts >= 5])
assert abs(rms_first - s) < 0.002 and abs(rms_late - s) < 0.002

# Array totals and slowest cell
total_mean, total_sd = K / P, np.sqrt(K * q) / P
n = np.arange(0, 400)
slowest = np.sum(1 - (1 - q ** n) ** K)
per_array = counts.reshape(arrays, K)
assert abs(per_array.sum(axis=1).std() / total_sd - 1) < 0.15
assert abs(per_array.max(axis=1).mean() - slowest) < 0.6

# Cap on attempts, last value kept
s_out = np.sqrt(1 + 2 * a * phi(a) / q)
capped = {}
for cap in (5, 10):
    miss = q ** cap
    mean_cap = (1 - miss) / P
    rms_cap = np.sqrt((1 - miss) * s ** 2 + miss * s_out ** 2)
    c_sim, v_sim = simulate(1_000_000, a, cap=cap)
    assert abs(c_sim.mean() - mean_cap) < 0.01
    assert abs(rms(v_sim) - rms_cap) < 0.003
    assert abs(np.mean(np.abs(v_sim) >= a) - miss) < 0.002
    capped[cap] = (miss, mean_cap, rms_cap)

# Displaced centre
d = offset_uS / sigma_uS
P_off, ms_off = displaced(a, d)
p_def = quad(lambda x: phi(x - d), -a, a)[0]
ms_def = quad(lambda x: x * x * phi(x - d), -a, a)[0] / p_def
assert abs(P_off - p_def) < 1e-10 and abs(ms_off - ms_def) < 1e-10

# Noise in the check, drawn afresh each time
r = noise_uS / sigma_uS
v = 1 + r * r
b = a / np.sqrt(v)
P_noise = erf(b / np.sqrt(2))
rms_noise = np.sqrt(1 - 2 * b * phi(b) / (v * P_noise))


def stay(x, spread):
    """Probability that x plus Gaussian noise lies inside the window."""
    return ndtr((a - x) / spread) - ndtr((-a - x) / spread)


p_def = quad(lambda x: phi(x) * stay(x, r), -8, 8, points=[-a, a], limit=200)[0]
m_def = quad(lambda x: x * x * phi(x) * stay(x, r), -8, 8,
             points=[-a, a], limit=200)[0]
assert abs(P_noise - p_def) < 1e-8
assert abs(rms_noise - np.sqrt(m_def / p_def)) < 1e-8

# Part of the variance fixed in each cell


def fixed_average(fraction, cutoff):
    """Mean attempts and residual rms, offsets integrated up to the cutoff."""
    x = np.linspace(0, cutoff, 20001)
    scale = np.sqrt(1 - fraction)
    p_cell, ms_cell = displaced(a / scale, x / scale)
    weight = 2 * phi(x / np.sqrt(fraction)) / np.sqrt(fraction)
    return (trapezoid(weight / p_cell, x),
            np.sqrt(trapezoid(weight * ms_cell * scale ** 2, x)))


mean_fixed, rms_fixed = fixed_average(fixed, 4.0)
c_sim, v_sim = simulate(1_000_000, a, fixed_fraction=fixed)
assert abs(c_sim.mean() - mean_fixed) < 0.03
assert abs(rms(v_sim) - rms_fixed) < 0.002
# The mean converges below one half of the variance and diverges above it
growth_below = fixed_average(0.4, 12.0)[0] / fixed_average(0.4, 6.0)[0]
growth_above = fixed_average(0.6, 12.0)[0] / fixed_average(0.6, 6.0)[0]
assert abs(growth_below - 1) < 1e-3 and growth_above > 1e3

# Relaxation after acceptance
relax = relax_uS / sigma_uS
rms_relaxed = np.sqrt(s ** 2 + relax ** 2)
left_window = 1 - quad(lambda x: phi(x) * stay(x, relax), -a, a)[0] / P
moved = values + relax * rng.standard_normal(values.size)
assert abs(rms(moved) - rms_relaxed) < 0.002
assert abs(np.mean(np.abs(moved) >= a) - left_window) < 0.002

# Common thermal shift of an activated conductance
k_eV = constants.k / constants.e
thermal_uS = target_uS * (np.exp(activation_eV / k_eV
                                 * (1 / T_cold - 1 / T_hot)) - 1)
negative_weight = ndtr(-target_uS / sigma_uS)

print(f"target {target_uS:.1f} uS, single-attempt spread {sigma_uS:.1f} uS")
print(f"window half-width: a = {a:.2f}, i.e. {a * sigma_uS:.2f} uS")
print(f"normal density phi(a): {phi(a):.5f}")
print(f"acceptance probability P: {P:.5f}; failure q: {q:.5f}")
print(f"mean attempts 1/P: {1 / P:.4f}; mean failures: {q / P:.4f}")
print(f"standard deviation of attempts: {np.sqrt(q) / P:.4f}")
print(f"residual variance / sigma^2: {s ** 2:.5f}")
print(f"residual spread / sigma: {s:.5f}")
print(f"residual spread: {s * sigma_uS:.3f} uS")
print(f"uniform estimate a/sqrt(3): {a / np.sqrt(3):.5f}")
print(f"with first correction: {s_narrow:.5f}")
print(f"simulated cells: {counts.size}")
print(f"simulated mean attempts: {counts.mean():.4f}")
print(f"simulated residual / sigma: {rms(values):.4f}")
print(f"  accepted at attempt 1: {rms_first:.4f}")
print(f"  accepted at attempt 5 or later: {rms_late:.4f}")
print("window a | mean attempts | residual / sigma")
for width in (0.25, 0.5, 1.0, 2.0):
    p_row, s_row = ideal(width)
    print(f"  {width:.2f} | {1 / p_row:.3f} | {s_row:.4f}")
print(f"array: {rows} x {columns} = {K} cells")
print(f"total attempts: {total_mean:.0f}, std. dev. {total_sd:.0f}")
print(f"mean attempts of slowest cell: {slowest:.2f}")
print(f"rms error of a rejected value / sigma: {s_out:.4f}")
for cap, (miss, mean_cap, rms_cap) in capped.items():
    print(f"cap {cap}: unaccepted cells {100 * miss:.2f} %")
    print(f"  mean attempts {mean_cap:.3f}, rms {rms_cap * sigma_uS:.3f} uS")
print(f"centre offset {offset_uS:.1f} uS: mean attempts {1 / P_off:.3f}")
print(f"  rms error {np.sqrt(ms_off) * sigma_uS:.3f} uS")
print(f"check noise {noise_uS:.1f} uS: mean attempts {1 / P_noise:.3f}")
print(f"  rms error {rms_noise * sigma_uS:.3f} uS")
print(f"fixed variance fraction {fixed:.2f}: mean attempts {mean_fixed:.3f}")
print(f"  rms error {rms_fixed * sigma_uS:.3f} uS")
print("growth of mean attempts, offset cutoff 6 to 12 sigma:")
print(f"  fraction 0.4: factor {growth_below:.6f}")
print(f"  fraction 0.6: factor {growth_above:.2e}")
print(f"relaxation {relax_uS:.1f} uS: rms error {rms_relaxed * sigma_uS:.3f} uS")
print(f"  cells carried out of window: {100 * left_window:.1f} %")
print(f"activation {1000 * activation_eV:.0f} meV, "
      f"{T_cold:.0f} K to {T_hot:.0f} K")
print(f"  common thermal shift: {thermal_uS:.2f} uS")
print(f"Gaussian weight below zero conductance: {negative_weight:.1e}")
print("done: every assertion held")
```

Printed output:

```
target 50.0 uS, single-attempt spread 5.0 uS
window half-width: a = 0.50, i.e. 2.50 uS
normal density phi(a): 0.35207
acceptance probability P: 0.38292; failure q: 0.61708
mean attempts 1/P: 2.6115; mean failures: 1.6115
standard deviation of attempts: 2.0514
residual variance / sigma^2: 0.08059
residual spread / sigma: 0.28388
residual spread: 1.419 uS
uniform estimate a/sqrt(3): 0.28868
with first correction: 0.28386
simulated cells: 2048000
simulated mean attempts: 2.6088
simulated residual / sigma: 0.2838
  accepted at attempt 1: 0.2838
  accepted at attempt 5 or later: 0.2838
window a | mean attempts | residual / sigma
  0.25 | 5.066 | 0.1437
  0.50 | 2.611 | 0.2839
  1.00 | 1.465 | 0.5396
  2.00 | 1.048 | 0.8796
array: 64 x 64 = 4096 cells
total attempts: 10697, std. dev. 131
mean attempts of slowest cell: 18.93
rms error of a rejected value / sigma: 1.2532
cap 5: unaccepted cells 8.95 %
  mean attempts 2.378, rms 2.312 uS
cap 10: unaccepted cells 0.80 %
  mean attempts 2.591, rms 1.521 uS
centre offset 1.0 uS: mean attempts 2.660
  rms error 1.420 uS
check noise 0.5 uS: mean attempts 2.623
  rms error 1.491 uS
fixed variance fraction 0.10: mean attempts 2.625
  rms error 1.420 uS
growth of mean attempts, offset cutoff 6 to 12 sigma:
  fraction 0.4: factor 1.000000
  fraction 0.6: factor 1.69e+16
relaxation 2.0 uS: rms error 2.452 uS
  cells carried out of window: 31.4 %
activation 10 meV, 300 K to 340 K
  common thermal shift: 2.33 uS
Gaussian weight below zero conductance: 7.6e-24
done: every assertion held
```
